# Exponential Fits of Etch Rate against Fluorocarbon Film Thickness: a program that tests the result

```python
# Result under test: an inverse-thickness etch law R0*h0/h and the exponential
# tangent to it at h0 differ by less than 2.5 % of the local exponential rate
# for thicknesses within 20 % of h0. Hence a good exponential fit there does
# not prove ion-energy attenuation.
# h: film thickness (nm); R: silicon etch rate (nm/min); lam: decay length (nm)
# b = D/k: interface resistance length (nm); L: fluorine loss length (nm)
# E: ion energy (eV); ell: energy attenuation length (nm)
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import chi2, ncx2

h0, R0, w = 4.0, 60.0, 0.20
b, L = 0.4, 8.0
E0, Eth = 100.0, 10.0
sigma, npts = 0.03, 9
c_s = 1e21            # dissolved fluorine at film surface, cm^-3
Ea, T = 0.30, 300.0   # diffusion activation energy (eV), temperature (K)
dh_err = 0.1          # thickness error, nm


def inverse(h):
    return R0 * h0 / h


def exponential(h):
    return R0 * np.exp(-(h - h0) / h0)


def local_length(rate, h, d=1e-4):
    return -2 * d / (np.log(rate(h + d)) - np.log(rate(h - d)))


def mismatch(rate, centre=h0, width=w):
    """Signed rate/tangent-exponential - 1 on a grid; slope is numerical."""
    h = np.linspace(centre * (1 - width), centre * (1 + width), 2001)
    lam = local_length(rate, centre)
    return rate(h) / (rate(centre) * np.exp(-(h - centre) / lam)) - 1


# Tangency and bound
lam_inv = local_length(inverse, h0)
assert abs(lam_inv / h0 - 1) < 1e-6
gap = mismatch(inverse)
thin = np.exp(-w) / (1 - w) - 1
thick = np.exp(w) / (1 + w) - 1
assert abs(gap[0] - thin) < 1e-6 and abs(gap[-1] - thick) < 1e-6
assert gap.min() > -1e-9 and gap.max() < 0.025
assert np.argmax(gap) == 0
gap_R0 = (inverse(h0 * (1 - w)) - exponential(h0 * (1 - w))) / R0
assert gap_R0 > 0.025  # the other percentage convention breaks the bound
t_lo = brentq(lambda t: np.exp(t) / (1 + t) - 1.025, -0.5, -0.01)
t_hi = brentq(lambda t: np.exp(t) / (1 + t) - 1.025, 0.01, 0.5)
assert t_lo < -w and t_hi > w


# Fluorine diffusion with interface reaction and first-order loss
def flux_formula(h, res, loss):
    """Flux divided by D*c_s, in 1/nm."""
    return 1 / (loss * np.sinh(h / loss) + res * np.cosh(h / loss))


def flux_numeric(h, res, loss=np.inf, n=400):
    """Finite-difference solution of c'' = c/loss^2, c(0)=1, c'(h)=-c/res."""
    dz = h / n
    band = np.zeros((3, n))
    band[0, 1:] = 1
    band[1, :] = -2 - (dz / loss) ** 2
    band[2, :-1] = 1
    band[2, n - 2] = 2
    band[1, -1] -= 2 * dz / res
    rhs = np.zeros(n)
    rhs[0] = -1
    return solve_banded((1, 1), band, rhs)[-1] / res


for h in (2.0, 4.0, 8.0):
    assert abs(flux_numeric(h, 1e-5) * h - 1) < 1e-4
    assert abs(flux_numeric(h, b) * (h + b) - 1) < 1e-6
    assert abs(flux_numeric(h, b, L) / flux_formula(h, b, L) - 1) < 1e-5


def with_resistance(h):
    return 1 / (h + b)


def with_loss(h):
    return flux_formula(h, 0.0, L)


def with_both(h):
    return flux_formula(h, b, L)


lam_b = local_length(with_resistance, h0)
lam_L = local_length(with_loss, h0)
lam_both = local_length(with_both, h0)
assert abs(lam_b - (h0 + b)) < 1e-5
assert abs(lam_L - L * np.tanh(h0 / L)) < 1e-5
gap_b, gap_L, gap_both = [np.abs(mismatch(f)).max()
                          for f in (with_resistance, with_loss, with_both)]
assert max(gap_b, gap_L, gap_both) < gap.max()
# A decay length of half the film thickness can also come from chemistry
L_short = brentq(lambda x: x * np.tanh(h0 / x) - h0 / 2, 1.0, 4.0)
gap_short = np.abs(mismatch(lambda h: flux_formula(h, 0.0, L_short))).max()
lam_deep = 1 / np.log(flux_numeric(8 * L_short, 1e-5, L_short, 4000)
                      / flux_numeric(8 * L_short + 1, 1e-5, L_short, 4000))
assert abs(lam_deep / L_short - 1) < 1e-3
assert gap_short < gap.max()

# Ion-energy attenuation with a threshold yield, matched to the same tangent
ell = brentq(lambda x: 2 * x * (1 - np.sqrt(Eth / E0) * np.exp(h0 / (2 * x)))
             - h0, 3.0, 10.0)


def ion_shape(h):
    return np.sqrt(E0) * np.exp(-h / (2 * ell)) - np.sqrt(Eth)


def ion(h):
    return R0 * ion_shape(h) / ion_shape(h0)


def energy_ode(h):
    sol = solve_ivp(lambda z, e: -e / ell, (0, h), [E0], method="DOP853",
                    rtol=1e-12, atol=1e-12)
    return sol.y[0, -1]


d = 0.05
log_rate = [np.log(np.sqrt(energy_ode(x)) - np.sqrt(Eth))
            for x in (h0 - d, h0, h0 + d)]
lam_ion = -2 * d / (log_rate[2] - log_rate[0])
curv_ion = (log_rate[0] - 2 * log_rate[1] + log_rate[2]) / d**2
E_h0 = energy_ode(h0)
r_th = np.sqrt(Eth / E_h0)
assert abs(lam_ion / h0 - 1) < 1e-3
assert abs(curv_ion / (-r_th / h0**2) - 1) < 5e-3
gap_ion = mismatch(ion)
assert gap_ion.max() < 1e-8 and gap_ion.min() < -0.005


# Exponential fits to inverse-law data, and their statistical power
rng = np.random.default_rng(7)


def exponential_fit(lo, hi, trials=20000):
    h = np.linspace(lo, hi, npts)
    y = np.log(inverse(h))
    design = np.column_stack([np.ones(npts), h])
    project = np.eye(npts) - design @ np.linalg.pinv(design)
    resid = project @ y
    slope = np.polyfit(h, y, 1)[0]
    r2 = 1 - np.sum(resid**2) / np.sum((y - y.mean()) ** 2)
    noncentral = np.sum(resid**2) / sigma**2
    critical = chi2.ppf(0.95, npts - 2)
    power = ncx2.sf(critical, npts - 2, noncentral)
    noisy = y + sigma * rng.standard_normal((trials, npts))
    stat = np.sum((noisy @ project) ** 2, axis=1) / sigma**2
    simulated = np.mean(stat > critical)
    # four standard errors of a simulated fraction are at most 0.0142
    assert abs(simulated - power) < 0.0142
    return -1 / slope, r2, np.abs(resid).max(), power, simulated


narrow = exponential_fit(h0 * (1 - w), h0 * (1 + w))
wide = exponential_fit(2.0, 8.0)
assert narrow[1] > 0.99 and narrow[3] < 0.10 and wide[3] > 0.95
shifted = {}
for centre in (3.0, 6.0):
    shifted[centre] = exponential_fit(centre * (1 - w), centre * (1 + w))[0]
    assert abs(shifted[centre] / centre - 1) < 0.015

# Fluorine demand and sizes of neglected effects
a_si = const.physical_constants["lattice parameter of silicon"][0] * 100
n_si = 8 / a_si**3
speed = R0 * 1e-7 / 60
J_F = 4 * n_si * speed
D = J_F * h0 * 1e-7 / c_s
delay = (h0 * 1e-7) ** 2 / D
peclet = speed * h0 * 1e-7 / D
drift = 1 / quad(lambda x: np.exp(-peclet * x), 0, 1)[0] - 1
assert abs(drift / (peclet / 2) - 1) < 0.01
loss_b = with_resistance(h0) * h0 - 1
loss_L = with_loss(h0) * h0 - 1
k_eV = const.k / const.e
warming = np.exp(Ea / k_eV * (1 / T - 1 / (T + 1))) - 1
thickness_effect = inverse(h0 - dh_err) / R0 - 1

print(f"Tangency thickness h0: {h0:.1f} nm; rate R0: {R0:.0f} nm/min")
print(f"Window: {h0*(1-w):.1f} to {h0*(1+w):.1f} nm")
print(f"Matched decay length: {lam_inv:.3f} nm")
for h in (3.2, 4.8, 2.0, 8.0):
    print(f"Rates at {h:.1f} nm, inverse / exponential / ion: "
          f"{inverse(h):.2f} / {exponential(h):.2f} / {ion(h):.2f} nm/min")
print(f"Mismatch at thin edge: {100*gap[0]:.2f} %")
print(f"Mismatch at thick edge: {100*gap[-1]:.2f} %")
print(f"Thin-edge gap divided by R0: {100*gap_R0:.2f} %")
print(f"2.5 % limit reached at t = {t_lo:.3f} and {t_hi:.3f}")
print(f"Inverse/exponential rate ratio at 8 nm: "
      f"{inverse(8.0)/exponential(8.0):.3f}")
print(f"Number of thicknesses: {npts}; rate noise (chi-square test only, fits are noise-free): {100*sigma:.0f} %")
for name, fit in (("3.2-4.8 nm", narrow), ("2-8 nm", wide)):
    print(f"Fit {name}: lambda {fit[0]:.3f} nm, R^2 {fit[1]:.4f}")
    print(f"  largest log residual: {fit[2]:.4f}")
    print(f"  rejection probability, theory / simulated: "
          f"{fit[3]:.3f} / {fit[4]:.3f}")
for centre, lam in shifted.items():
    print(f"Fitted lambda, window centre {centre:.0f} nm: {lam:.3f} nm")
print(f"Ion energy at surface / threshold: {E0:.0f} / {Eth:.0f} eV")
print(f"Energy attenuation length: {ell:.3f} nm")
print(f"Ion energy at h0: {E_h0:.1f} eV; r = {r_th:.3f}")
print(f"Ion-law largest mismatch: {100*gap_ion.min():.2f} %")
print(f"Interface length b: {b:.1f} nm; loss length L: {L:.1f} nm")
print(f"Local lambda with b / L / both: "
      f"{lam_b:.3f} / {lam_L:.3f} / {lam_both:.3f} nm")
print(f"Largest mismatch with b / L / both: "
      f"{100*gap_b:.2f} / {100*gap_L:.2f} / {100*gap_both:.2f} %")
print(f"Loss length giving lambda = 2 nm at h0: {L_short:.3f} nm")
print(f"  largest mismatch: {100*gap_short:.2f} %")
print(f"  numerical deep-film lambda: {lam_deep:.3f} nm")
print(f"Silicon atom density: {n_si:.3e} cm^-3")
print(f"Fluorine flux needed: {J_F:.2e} cm^-2 s^-1")
print(f"Surface fluorine concentration: {c_s:.1e} cm^-3")
print(f"Diffusivity needed: {D:.2e} cm^2/s")
print(f"Diffusion time h0^2/D: {delay:.3f} s")
print(f"Rate change from interface resistance: {100*loss_b:.1f} %")
print(f"Rate change from fluorine loss: {100*loss_L:.1f} %")
print(f"Rate change from film drift: {100*drift:.2f} %")
print(f"Rate change, film {dh_err:.1f} nm thinner: "
      f"{100*thickness_effect:.2f} %")
print(f"Activation energy: {Ea:.2f} eV; temperature: {T:.0f} K")
print(f"Rate change from 1 K warming: {100*warming:.2f} %")
print("success")
```

It prints:

```
Tangency thickness h0: 4.0 nm; rate R0: 60 nm/min
Window: 3.2 to 4.8 nm
Matched decay length: 4.000 nm
Rates at 3.2 nm, inverse / exponential / ion: 75.00 / 73.28 / 72.60 nm/min
Rates at 4.8 nm, inverse / exponential / ion: 50.00 / 49.12 / 48.56 nm/min
Rates at 2.0 nm, inverse / exponential / ion: 120.00 / 98.92 / 93.96 nm/min
Rates at 8.0 nm, inverse / exponential / ion: 30.00 / 22.07 / 12.48 nm/min
Mismatch at thin edge: 2.34 %
Mismatch at thick edge: 1.78 %
Thin-edge gap divided by R0: 2.86 %
2.5 % limit reached at t = -0.206 and 0.239
Inverse/exponential rate ratio at 8 nm: 1.359
Number of thicknesses: 9; rate noise (chi-square test only, fits are noise-free): 3 %
Fit 3.2-4.8 nm: lambda 3.960 nm, R^2 0.9967
  largest log residual: 0.0127
  rejection probability, theory / simulated: 0.071 / 0.069
Fit 2-8 nm: lambda 4.503 nm, R^2 0.9629
  largest log residual: 0.1623
  rejection probability, theory / simulated: 1.000 / 1.000
Fitted lambda, window centre 3 nm: 2.970 nm
Fitted lambda, window centre 6 nm: 5.940 nm
Ion energy at surface / threshold: 100 / 10 eV
Energy attenuation length: 4.116 nm
Ion energy at h0: 37.8 eV; r = 0.514
Ion-law largest mismatch: -1.14 %
Interface length b: 0.4 nm; loss length L: 8.0 nm
Local lambda with b / L / both: 4.400 / 3.697 / 4.004 nm
Largest mismatch with b / L / both: 1.90 / 2.18 / 1.74 %
Loss length giving lambda = 2 nm at h0: 2.089 nm
  largest mismatch: 0.89 %
  numerical deep-film lambda: 2.089 nm
Silicon atom density: 4.994e+22 cm^-3
Fluorine flux needed: 2.00e+16 cm^-2 s^-1
Surface fluorine concentration: 1.0e+21 cm^-3
Diffusivity needed: 7.99e-12 cm^2/s
Diffusion time h0^2/D: 0.020 s
Rate change from interface resistance: -9.1 %
Rate change from fluorine loss: -4.0 %
Rate change from film drift: 0.25 %
Rate change, film 0.1 nm thinner: 2.56 %
Activation energy: 0.30 eV; temperature: 300 K
Rate change from 1 K warming: 3.93 %
success
```
